**Townes–Dailey relation for ³⁵Cl and ionic character in Cl₂, ICl, HCl and KCl**

The result under test is \(V_{ab}=\tfrac32q_0(P_{ab}-\tfrac13\delta_{ab}\,{\rm tr}P)\), where \(V_{ab}\) is the traceless field gradient at Cl, \(P\) the 3p density matrix and \(q_0=-\tfrac45\langle r^{-3}\rangle\), so that \(\chi=eQV_{zz}/h=-\chi_0U\) with \(U=(n_x+n_y)/2-n_z\) and \(\chi_0=109.7\) MHz; for a σ bond of ionic character \(i\) and s fraction \(s\), \(U=(1-i)(1-s)\) and \(n_s=2-s(1-i)\). The program asserts the angular matrix elements and the tensor formula against quadrature, the \(I=3/2\) resonance frequency against diagonalization, the \(^2P_{3/2}\) hyperfine levels with \(B=\chi_0/2\) against an explicit five-electron Fock-space calculation, and the bond formulas against a diagonalized five-orbital model. It then runs Hartree–Fock/def2-TZVP on Cl, Cl⁻ and the four molecules, and asserts the analytic gradient against finite differences of the potential and against radial quadrature. It further asserts that one-centre p–p terms give \(U=q/q_{\rm hole}\) within 0.15, that \(U\) matches the natural-atomic-orbital imbalance within 0.2, that \(U\) falls along the series with \(|U|<0.1\) for KCl, and that \(U\) of HCl moves by less than 0.05 in def2-QZVP. The output gives \(U=1.053\), 0.800, 0.628 and −0.021, with the one-centre p–p terms of the raw basis functions accounting for each to within 0.01. This locality depends on the choice of orbitals: in the natural atomic orbitals that define the populations, the 3p–3p terms give only 0.80, 0.52 and 0.37 for Cl₂, ICl and HCl. The program does not print that natural-orbital split. Its output does show \(U\) exceeding the population imbalance by 0.11 in Cl₂ and 0.12 in ICl. The extracted \(i\) is −0.05, 0.20, 0.37 and 1.02 for \(s=0\), and 0.06 for ICl and 0.26 for HCl with \(s=0.15\), against natural charges on Cl of 0.00, −0.26, −0.26 and −0.97. The couplings labelled rough are two-figure inputs that are inverted but not tested.

## Program and output

```python
# Townes-Dailey relation for 35Cl (atomic units unless stated).
# V_ab: traceless field gradient at the Cl nucleus, q = V_zz, chi = eQq/h.
# P_ab: 3p density matrix, n_a = P_aa, q0 = -(4/5)<r^-3>, chi0 = eQ q0/h = 109.7 MHz.
# Claims: V_ab = (3/2) q0 (P_ab - delta trP/3); chi = -chi0 U, U = (nx+ny)/2 - nz;
# atomic 2P3/2 hyperfine constant B = chi0/2; sigma bond: U = (1-i)(1-s),
# n_s = 2 - s(1-i), with i ionic character and s the s fraction of the bond hybrid.
# Example: Hartree-Fock/def2-TZVP, U = q(molecule)/q(atom with pz hole).
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from pyscf import gto, scf
from pyscf.lo import nao
scf.hf.MUTE_CHKFILE = True
rng = np.random.default_rng(1)
chi0, I3 = 109.7, np.eye(3)

# angular matrix elements of 3 n_a n_b - delta by quadrature; basis s,px,py,pz
x, wx = np.polynomial.legendre.leggauss(12)
ph = 2*np.pi*np.arange(24)/24
ct, pp = [a.ravel() for a in np.meshgrid(x, ph, indexing='ij')]
w = np.repeat(wx, 24)*2*np.pi/24
st = np.sqrt(1-ct**2)
n = np.array([st*np.cos(pp), st*np.sin(pp), ct])
f = np.vstack([np.ones_like(ct), np.sqrt(3)*n])/np.sqrt(4*np.pi)
kern = 3*n[:, None]*n[None] - I3[:, :, None]
M4 = np.einsum('abg,cg,dg,g->abcd', kern, f, f, w)
M = M4[:, :, 1:, 1:]
assert abs(M4[:, :, 0, :]).max() < 1e-12
closed = 0.6*(np.einsum('ac,bd->abcd', I3, I3)+np.einsum('ad,bc->abcd', I3, I3)) \
    - 0.4*np.einsum('ab,cd->abcd', I3, I3)
assert abs(M-closed).max() < 1e-12
P = rng.normal(size=(3, 3)); P = P+P.T
dens = np.einsum('cd,cg,dg->g', P, f[1:], f[1:])
assert abs(np.einsum('abg,g->ab', kern, dens*w)/0.8 - 1.5*(P-I3*np.trace(P)/3)).max() < 1e-12
print(f"angular factor <3cos^2-1>: pz {M[2,2,2,2]:.4f}, px {M[2,2,0,0]:.4f}")

# nuclear spin 3/2 and the pure quadrupole frequency
mI = np.array([1.5, .5, -.5, -1.5])
Ip = np.diag(np.sqrt(3.75-mI[1:]*(mI[1:]+1)), 1)
Iop = [(Ip+Ip.T)/2+0j, (Ip-Ip.T)/2j, np.diag(mI)+0j]
eta = 0.37
Vd = [-(1-eta)/2, -(1+eta)/2, 1.0]
E = np.linalg.eigvalsh(sum(Vd[a]*Iop[a]@Iop[a] for a in range(3))/6)
assert abs(E[3]-E[0]-0.5*np.sqrt(1+eta**2/3)) < 1e-12

# p^5 in Fock space: spin-orbit ground level, then quadrupole hyperfine levels
def kron_all(mats):
    out = np.eye(1)
    for m in mats:
        out = np.kron(out, m)
    return out
low, Zm = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.])
ann = [kron_all([Zm]*k+[low]+[np.eye(2)]*(5-k)) for k in range(6)]
keep = np.where(abs(np.diag(sum(a.T@a for a in ann))-5) < 1e-9)[0]
def many(O):
    F = sum(O[p, q]*(ann[p].T@ann[q]) for p in range(6) for q in range(6))
    return F[np.ix_(keep, keep)]
eps = np.array([[np.cross(I3[c], I3[d]) for d in range(3)] for c in range(3)])
sig = [np.array([[0, 1], [1, 0]])/2, np.array([[0, -1j], [1j, 0]])/2, np.diag([.5, -.5])]
eso, vso = np.linalg.eigh(many(sum(np.kron(-1j*eps[:, :, a], sig[a]) for a in range(3))))
assert abs(eso[3]-eso[0]) < 1e-12 and eso[4]-eso[3] > 1
G = vso[:, :4]
HQ = sum(np.kron(G.conj().T@many(np.kron(M[a, b], np.eye(2)))@G, Iop[a]@Iop[b])
         for a in range(3) for b in range(3))*chi0/M[2, 2, 2, 2]/6
B = chi0/2
lev = {}
for F in range(4):
    K = F*(F+1)-7.5
    lev[F] = B*(0.75*K*(K+1)-3.75**2)/18
ref = np.sort([lev[F] for F in lev for _ in range(2*F+1)])
assert abs(np.linalg.eigvalsh(HQ)-ref).max() < 1e-9
print(f"input chi0 = {chi0} MHz, B = {B:.2f} MHz")
print("levels F=0..3 (MHz): " + ", ".join(f"{lev[F]:.2f}" for F in lev))

# bond model, orthonormal basis s,px,py,pz,partner; four orbitals filled
for _ in range(5):
    s, D, be = rng.uniform(0, .5), rng.uniform(-1, 2), -rng.uniform(.2, 1)
    e = np.eye(5)
    h = np.sqrt(s)*e[0]+np.sqrt(1-s)*e[3]
    hc = np.sqrt(1-s)*e[0]-np.sqrt(s)*e[3]
    o = np.outer
    H = -D/2*o(h, h)+D/2*o(e[4], e[4])+be*(o(h, e[4])+o(e[4], h)) \
        - 12*o(hc, hc)-10*(o(e[1], e[1])+o(e[2], e[2]))
    C = np.linalg.eigh(H)[1][:, :4]
    Pm = 2*C@C.T
    ion = D/np.sqrt(D*D+4*be*be)
    assert abs(np.trace(Pm[:4, :4])-7-ion) < 1e-10
    assert abs(np.sum(M4[2, 2]*Pm[:4, :4])/0.8+(1-ion)*(1-s)) < 1e-10
    assert abs(Pm[0, 0]-(2-s*(1-ion))) < 1e-10

# ab initio part; Cl is atom 0 at the origin
def run(mf, **kw):
    mf.chkfile = None
    mf.conv_tol = 1e-9
    for k, v in kw.items():
        setattr(mf, k, v)
    mf.kernel()
    assert mf.converged
    dm = np.asarray(mf.make_rdm1())
    return mf, (dm[0]+dm[1] if dm.ndim == 3 else dm)
def efg(mol, dm):
    N = mol.nao
    with mol.with_rinv_origin((0, 0, 0)):
        t = (mol.intor('int1e_ipiprinv', comp=9)+mol.intor('int1e_iprinvip', comp=9)).reshape(3, 3, N, N)
    t = t+t.transpose(0, 1, 3, 2)
    t = t-I3[:, :, None, None]*np.einsum('aaij->ij', t)/3
    V = -np.einsum('abij,ij->ab', t, dm)
    for A in range(1, mol.natm):
        d = mol.atom_coord(A); r = np.linalg.norm(d)
        V = V+mol.atom_charge(A)*(3*np.outer(d, d)-r*r*I3)/r**5
    return V, t
def atom(basis):
    mol = gto.M(atom='Cl 0 0 0', basis=basis, spin=1, symmetry='D2h', verbose=0)
    mf, dm = run(scf.ROHF(mol), irrep_nelec={'Ag': (3, 3), 'B1u': (2, 1), 'B2u': (2, 2), 'B3u': (2, 2)})
    V, t = efg(mol, dm)
    k = int(np.argmax(np.diag(V)))
    assert abs(V-V[k, k]*(1.5*np.outer(I3[k], I3[k])-0.5*I3)).max() < 1e-4
    return mol, mf, V[k, k], t, k
def pmask(mol, k):
    return np.array([l[0] == 0 and l[2][-1] == 'p' and l[3] == 'xyz'[k] for l in mol.ao_labels(fmt=None)])
def r3(mol, c, k, t):
    c = c*pmask(mol, k)
    u = np.linspace(-12, 3.5, 4000); r = np.exp(u); du = u[1]-u[0]
    R2 = (mol.eval_gto('GTOval', r[:, None]*I3[k])@c)**2*4*np.pi/3
    a, norm = R2.sum()*du, (R2*r**3).sum()*du
    assert abs(c@t[k, k]@c/(0.8*a)-1) < 1e-5
    return a/norm
def diatomic(X, R, basis):
    mol = gto.M(atom=f'Cl 0 0 0; {X} 0 0 {R}', basis=basis,
                ecp={'I': 'def2-tzvp'} if X == 'I' else {}, verbose=0)
    return (mol,)+run(scf.RHF(mol))

mol, mf, qh, t, k = atom('def2-tzvp')
r3n = r3(mol, mf.mo_coeff[:, np.argmin(abs(mf.mo_occ-1))], k, t)
ma = gto.M(atom='Cl 0 0 0', basis='def2-tzvp', charge=-1, symmetry='D2h', verbose=0)
mfa, dma = run(scf.RHF(ma))
Va, ta = efg(ma, dma)
assert abs(Va).max() < 1e-5
Co = mfa.mo_coeff[:, mfa.mo_occ > 1]
top = Co[:, np.argsort(mfa.mo_energy[mfa.mo_occ > 1])[-3:]]
r3a = r3(ma, top[:, np.argmax(abs(top[pmask(ma, 2)]).sum(0))], 2, ta)
g = r3a/r3n
assert g < 1 and abs(qh/(0.8*r3n)-1) < 0.15
conv = sc.e*sc.physical_constants['atomic unit of electric field gradient'][0]*1e-28/sc.h/1e6
print(f"conversion = {conv:.3f} MHz per (au barn)")
print(f"Cl 3p <r^-3> = {r3n:.3f} au, (4/5)<r^-3> = {0.8*r3n:.3f} au")
print(f"Cl atom pz hole q = {qh:.3f} au, ratio to (4/5)<r^-3> = {qh/(0.8*r3n):.3f}")
print(f"implied Q = {-1000*chi0/(conv*qh):.1f} mb")
print(f"Cl- 3p <r^-3> = {r3a:.3f} au, g = {g:.3f}")

s0, Us = 0.15, []
print(f"conventional s fraction = {s0}")
for name, X, R, rough in [('Cl2', 'Cl', 1.99, -110), ('ICl', 'I', 2.32, -86),
                          ('HCl', 'H', 1.27, -68), ('KCl', 'K', 2.67, 0)]:
    mol, mf, dm = diatomic(X, R, 'def2-tzvp')
    V, t = efg(mol, dm)
    q = V[2, 2]; U = q/qh; Us.append(U)
    Rb = mol.atom_coord(1)[2]
    def pot(p):
        with mol.with_rinv_origin(p):
            v = -np.sum(mol.intor('int1e_rinv')*dm)
        return v+mol.atom_charge(1)/np.linalg.norm(mol.atom_coord(1)-p)
    hh = 1e-3   # finite-step error about 1e-4 of the atomic gradient
    pr = [pot(hh*I3[a])+pot(-hh*I3[a]) for a in range(3)]
    qfd = (2*pr[2]-pr[0]-pr[1])/(3*hh*hh)
    assert abs(qfd-q) < 1e-3*qh
    lab = mol.ao_labels(fmt=None)
    on = np.array([l[0] == 0 for l in lab])
    ip = np.array([l[0] == 0 and l[2][-1] == 'p' for l in lab])
    el = -t[2, 2]*dm
    qpp, q1 = el[np.ix_(ip, ip)].sum(), el[np.ix_(on, on)].sum()
    assert abs(q-qpp) < 0.15*qh
    S = mol.intor('int1e_ovlp')
    Cn = nao.nao(mol, mf)
    pop = np.einsum('pi,pq,qi->i', Cn, S@dm@S, Cn)
    assert abs(pop.sum()-mol.nelectron) < 1e-6
    val = {l[2]+l[3]: pop[j] for j, l in enumerate(lab) if l[0] == 0}
    Up = (val['3px']+val['3py'])/2-val['3pz']
    assert abs(U-Up) < 0.2   # accuracy claimed for the model
    ig = brentq(lambda y: (1-y)*g**y-U, -1, 1.5)
    mu = mf.dip_moment(unit='AU', verbose=0)[2]
    print(f"{name}: R = {R} A = {Rb:.3f} bohr, q = {q:.4f} au (fin. diff. {qfd:.4f})")
    print(f"  U = {U:.3f}, chi = {-chi0*U:.1f} MHz, nu = {abs(chi0*U)/2:.1f} MHz")
    print(f"  U split: p-p {qpp/qh:.3f}, other one-centre {(q1-qpp)/qh:.3f}, rest {(q-q1)/qh:.3f}")
    print(f"  NAO: 3s {val['3s']:.3f}, 3px {val['3px']:.3f}, 3pz {val['3pz']:.3f}, U_pop {Up:.3f}")
    print(f"  i: s=0 {1-U:.3f}, s=0.15 {1-U/(1-s0):.3f}, with g {ig:.3f}, with n_s {1-U-(2-val['3s']):.3f}")
    print(f"  NAO charge Cl {17-pop[on].sum():.3f} e, mu {mu:.3f} au, mu/eR {mu/Rb:.3f}")
    print(f"  rough measured chi {rough} MHz: i(s=0) {1+rough/chi0:.2f}, i(s=0.15) {1+rough/chi0/(1-s0):.2f}")
    if name == 'KCl':
        print(f"  point charge 2/R^3 = {2/Rb**3:.4f} au = {2/Rb**3/qh:.4f} in U, q/(2/R^3) = {q*Rb**3/2:.1f}")
assert Us[0] > Us[1] > Us[2] > Us[3] and abs(Us[3]) < 0.1

qh4 = atom('def2-qzvp')[2]
mol, mf, dm = diatomic('H', 1.27, 'def2-qzvp')
q4 = efg(mol, dm)[0][2, 2]
assert abs(q4/qh4-Us[2]) < 0.05
print(f"def2-QZVP: atom q = {qh4:.3f} au, HCl q = {q4:.3f} au, U = {q4/qh4:.3f}")
print("checks complete")
```

Running it gives:

```
angular factor <3cos^2-1>: pz 0.8000, px -0.4000
input chi0 = 109.7 MHz, B = 54.85 MHz
levels F=0..3 (MHz): 68.56, 13.71, -41.14, 13.71
conversion = 234.965 MHz per (au barn)
Cl 3p <r^-3> = 7.149 au, (4/5)<r^-3> = 5.719 au
Cl atom pz hole q = 5.974 au, ratio to (4/5)<r^-3> = 1.045
implied Q = -78.1 mb
Cl- 3p <r^-3> = 5.937 au, g = 0.830
conventional s fraction = 0.15
Cl2: R = 1.99 A = 3.761 bohr, q = 6.2938 au (fin. diff. 6.2933)
  U = 1.053, chi = -115.6 MHz, nu = 57.8 MHz
  U split: p-p 1.061, other one-centre -0.003, rest -0.005
  NAO: 3s 1.924, 3px 1.994, 3pz 1.051, U_pop 0.943
  i: s=0 -0.053, s=0.15 -0.239, with g -0.045, with n_s -0.130
  NAO charge Cl 0.000 e, mu -0.000 au, mu/eR -0.000
  rough measured chi -110 MHz: i(s=0) -0.00, i(s=0.15) -0.18
ICl: R = 2.32 A = 4.384 bohr, q = 4.7766 au (fin. diff. 4.7762)
  U = 0.800, chi = -87.7 MHz, nu = 43.9 MHz
  U split: p-p 0.805, other one-centre -0.005, rest -0.001
  NAO: 3s 1.939, 3px 1.993, 3pz 1.310, U_pop 0.683
  i: s=0 0.200, s=0.15 0.059, with g 0.174, with n_s 0.139
  NAO charge Cl -0.263 e, mu 0.530 au, mu/eR 0.121
  rough measured chi -86 MHz: i(s=0) 0.22, i(s=0.15) 0.08
HCl: R = 1.27 A = 2.400 bohr, q = 3.7536 au (fin. diff. 3.7533)
  U = 0.628, chi = -68.9 MHz, nu = 34.5 MHz
  U split: p-p 0.632, other one-centre -0.001, rest -0.002
  NAO: 3s 1.890, 3px 1.997, 3pz 1.349, U_pop 0.648
  i: s=0 0.372, s=0.15 0.261, with g 0.332, with n_s 0.262
  NAO charge Cl -0.260 e, mu 0.508 au, mu/eR 0.212
  rough measured chi -68 MHz: i(s=0) 0.38, i(s=0.15) 0.27
KCl: R = 2.67 A = 5.046 bohr, q = -0.1272 au (fin. diff. -0.1272)
  U = -0.021, chi = 2.3 MHz, nu = 1.2 MHz
  U split: p-p -0.022, other one-centre -0.002, rest 0.003
  NAO: 3s 1.996, 3px 1.991, 3pz 1.980, U_pop 0.011
  i: s=0 1.021, s=0.15 1.025, with g 1.026, with n_s 1.018
  NAO charge Cl -0.965 e, mu 4.177 au, mu/eR 0.828
  rough measured chi 0 MHz: i(s=0) 1.00, i(s=0.15) 1.00
  point charge 2/R^3 = 0.0156 au = 0.0026 in U, q/(2/R^3) = -8.2
def2-QZVP: atom q = 5.748 au, HCl q = 3.565 au, U = 0.620
checks complete
```
